# Product-limit estimator and Greenwood variance

## Data, notation and result

Power MOSFETs are put on a stress test at time zero and measured at the readouts $t_1<t_2<\dots<t_k$. A device has failed at $t_j$ if it passed at $t_{j-1}$ and exceeds a fixed gate-leakage limit at $t_j$. Failure is taken as permanent, so its time lies in $(t_{j-1},t_j]$, with $t_0=0$. Some passing devices are withdrawn after a readout. Their lifetimes are right-censored: each is known to exceed the withdrawal time.

For readout $j$ let

- $n_j$ be the number of devices under stress during $(t_{j-1},t_j]$,
- $d_j$ be the number of them found failed at $t_j$,
- $s_j=n_j-d_j$ be the number that pass,
- $c_j$ be the number withdrawn after passing at $t_j$.

Then $n_{j+1}=s_j-c_j$, and $n=n_1$ is the number of devices at the start. The test ends at $t_k$, where all survivors are withdrawn: $c_k=s_k$. A device withdrawn at $t_j$ therefore counts as at risk for readout $j$.

The reliability is $R(t)=P(T>t)$ for a lifetime $T$, with $R_j=R(t_j)$ and $R_0=1$. Three premises hold throughout:

1. Lifetimes are independent and share the same $R(t)$.
2. The choice of devices to withdraw may use the recorded pass/fail history, but carries no further information about the lifetimes of the devices that remain or leave. The withdrawal rule does not contain the unknown $R_j$.
3. At least one device passes each readout, so $d_j<n_j$ in the data at hand.

The result has two parts. The nonparametric likelihood is maximised by

$$\hat R_j=\prod_{i\le j}\left(1-\frac{d_i}{n_i}\right),\tag{1}$$

and the sampling variance of $\hat R_k$ is estimated by Greenwood's formula

$$\hat V_k=\hat R_k^2\,G_k,\qquad G_k=\sum_{j\le k}\frac{d_j}{n_j(n_j-d_j)}.\tag{2}$$

If no device is withdrawn before $t_k$, this becomes $\hat V_k=\hat R_k(1-\hat R_k)/n$.

**Between readouts.** The data fix $\hat R$ at the readouts. For $t_j<t<t_{j+1}$ the likelihood does not contain $R(t)$, and any nonincreasing curve between $\hat R_j$ and $\hat R_{j+1}$ is equally likely. The step function $\hat R(t)=\prod_{t_j\le t}(1-d_j/n_j)$ takes the largest value allowed in each gap.

**Recorded failure times.** If failure times are recorded individually, let $t_j$ be the distinct failure times. A failure at $t_j$ contributes the probability mass at $t_j$, and a withdrawal at time $c$ contributes $R(c)$. Mass lying strictly between two failure times can be moved up to the later one. This raises the mass there and lowers no $R(c)$. Mass after the last failure time can be moved beyond the last withdrawal, again without lowering any factor. A maximiser can thus be sought among step functions, and a withdrawal in $[t_j,t_{j+1})$ contributes $R_j$. With $n_j$ counted just before $t_j$, the likelihood has the same form as for readouts, and (1) follows. Devices withdrawn before $t_1$ contribute a factor 1 and are left out of $n$. The variance derivations below take the times $t_j$ as fixed in advance, as readouts are.

## First derivation: interval hazards and the delta method

### The maximum

Define the interval hazard as the conditional failure probability

$$h_j=P(T\le t_j\mid T>t_{j-1}),\qquad R_j=\prod_{i\le j}(1-h_i).$$

A device that fails in interval $j$ contributes $h_j\prod_{i<j}(1-h_i)$. A device withdrawn at $t_j$ contributes $\prod_{i\le j}(1-h_i)$. By premise 2 the probabilities of the withdrawal decisions are factors free of the $h_j$ and can be dropped.

In the product over devices, $h_j$ appears once for each failure in interval $j$, and $1-h_j$ once for each device that passes readout $j$. Hence

$$L=\prod_{j=1}^{k}h_j^{d_j}(1-h_j)^{n_j-d_j}.$$

The factors have separate parameters, so each is maximised alone. For $d_j>0$,

$$\frac{\partial\log L}{\partial h_j}=\frac{d_j}{h_j}-\frac{n_j-d_j}{1-h_j}=0
\quad\Longrightarrow\quad \hat h_j=\frac{d_j}{n_j}.$$

The second derivative is negative throughout $0<h_j<1$, so this is the unique maximum. For $d_j=0$ the factor $(1-h_j)^{n_j}$ is largest at $h_j=0$, which is again $d_j/n_j$. Since $R_j$ is a function of the hazards, its maximum-likelihood estimate is that function of $\hat h_i$, which is (1).

### The variance

Take $0<d_j<n_j$ at every readout. The observed information is minus the matrix of second derivatives of $\log L$ at the maximum. Its off-diagonal elements vanish because the factors are separate. Its diagonal elements are

$$I_{jj}=\frac{d_j}{\hat h_j^2}+\frac{n_j-d_j}{(1-\hat h_j)^2}
=\frac{n_j^2}{d_j}+\frac{n_j^2}{n_j-d_j}
=\frac{n_j^3}{d_j(n_j-d_j)}.$$

Large-sample likelihood theory estimates the covariance matrix of the $\hat h_j$ by the inverse of this matrix:

$$\widehat{\operatorname{Var}}\,\hat h_j=\frac{d_j(n_j-d_j)}{n_j^3},\qquad
\widehat{\operatorname{Cov}}(\hat h_i,\hat h_j)=0\quad(i\ne j).$$

The delta method replaces a smooth function of the estimates by its linear part. For $\log\hat R_k=\sum_{j\le k}\log(1-\hat h_j)$ the derivatives are

$$\frac{\partial\log\hat R_k}{\partial\hat h_j}=-\frac{1}{1-\hat h_j}=-\frac{n_j}{n_j-d_j}.$$

Squaring them and weighting with the variances gives

$$\widehat{\operatorname{Var}}\,\log\hat R_k
=\sum_{j\le k}\frac{n_j^2}{(n_j-d_j)^2}\,\frac{d_j(n_j-d_j)}{n_j^3}
=\sum_{j\le k}\frac{d_j}{n_j(n_j-d_j)}=G_k.$$

A second linear step, $\delta\hat R_k=\hat R_k\,\delta\log\hat R_k$, multiplies the variance by $\hat R_k^2$. This is (2).

### No withdrawal before the last readout

If $c_j=0$ for $j<k$, then $n_j-d_j=n_{j+1}$ for $j<k$. Write $n_{k+1}'=n_k-d_k=s_k$ for the survivors at $t_k$ before the test is closed. Each term of $G_k$ is a difference of reciprocals,

$$\frac{d_j}{n_j(n_j-d_j)}=\frac{1}{n_j-d_j}-\frac{1}{n_j},$$

and the sum telescopes to $1/s_k-1/n$. The product (1) telescopes to $\hat R_k=s_k/n$. Therefore

$$\hat V_k=\hat R_k^2\left(\frac{1}{n\hat R_k}-\frac1n\right)=\frac{\hat R_k(1-\hat R_k)}{n}.$$

## Second derivation: redistributed mass and a martingale

### The maximum

Now use as unknowns the probability masses of the intervals, $f_m=R_{m-1}-R_m$ for $m\le k$, and the mass beyond the test, $f_{k+1}=R_k$. They are nonnegative and sum to 1, and $R_i=\sum_{m>i}f_m$. The log-likelihood is

$$\ell=\sum_{m=1}^{k}d_m\log f_m+\sum_{i=1}^{k}c_i\log R_i .$$

It is a sum of logarithms of linear functions with nonnegative weights, hence concave. A point that satisfies the Karush–Kuhn–Tucker conditions is therefore a global maximum. With a multiplier $\lambda$ for the constraint $\sum_m f_m=1$ and with $d_{k+1}=0$, these conditions are

$$\frac{d_m}{f_m}+\sum_{i<m}\frac{c_i}{R_i}=\lambda\quad(f_m>0),\qquad
\sum_{i<m}\frac{c_i}{R_i}\le\lambda\quad(f_m=0,\ d_m=0).$$

Multiply by $f_m$ and sum over $m$. The second term gives $\sum_i(c_i/R_i)R_i=\sum_i c_i$, so $\lambda=\sum_m d_m+\sum_i c_i=n$. In both cases

$$n f_m=d_m+f_m\sum_{i<m}\frac{c_i}{R_i}.\tag{3}$$

Equation (3) says that each device withdrawn at $t_i$ is spread over the later intervals in proportion $f_m/R_i$, its conditional failure distribution.

Summing (3) over $m>j$ shows what this means for the survivors. A withdrawal at $i\ge j$ contributes $c_i$, and one at $i<j$ contributes $c_iR_j/R_i$. The later failures and the withdrawals at $t_j$ or later add up to $s_j$. Thus

$$nR_j=s_j+\sum_{i<j}c_i\frac{R_j}{R_i}.\tag{4}$$

To solve (4), set $A_j=n-\sum_{i<j}c_i/R_i$, so that $R_jA_j=s_j$. The claim is that $A_j=n_j/R_{j-1}$. It holds for $j=1$, where $A_1=n$. If it holds for $j$, then

$$A_{j+1}=A_j-\frac{c_j}{R_j}=\frac{s_j-c_j}{R_j}=\frac{n_{j+1}}{R_j},$$

so it holds for $j+1$. Consequently

$$R_j=\frac{s_j}{A_j}=R_{j-1}\,\frac{n_j-d_j}{n_j},$$

which is (1). The conditions are met: $f_m=d_mR_{m-1}/n_m$ satisfies the equality for $d_m>0$, and for $f_m=0$ the sum $\sum_{i<m}c_i/R_i=n-n_m/R_{m-1}$ does not exceed $n$. For $m=k+1$ it equals $n$, because no device remains on test.

### The variance

In this part $R_j$ and $h_j$ denote the true values, with $0<h_j<1$, and the counts are random. Let $\mathcal F_{j-1}$ be the record of all failures and withdrawals up to and including those made at $t_{j-1}$. By premises 1 and 2, $d_j$ given $\mathcal F_{j-1}$ is binomial with $n_j$ trials and probability $h_j$.

Start from $Z_0=1$ and define

$$Z_j=Z_{j-1}\,\frac{1-d_j/n_j}{1-h_j}\quad(n_j\ge1),\qquad Z_j=Z_{j-1}\quad(n_j=0).$$

Whenever $n_k\ge1$, $Z_k=\hat R_k/R_k$. The second rule continues the estimator to samples in which the test has run out of devices. The binomial mean and variance give, for $n_j\ge1$,

$$E[Z_j\mid\mathcal F_{j-1}]=Z_{j-1},\qquad
\operatorname{Var}[Z_j\mid\mathcal F_{j-1}]
=Z_{j-1}^2\,\frac{h_j(1-h_j)/n_j}{(1-h_j)^2}
=Z_{j-1}^2\,\frac{h_j}{n_j(1-h_j)} .$$

The sequence $Z_j$ is a martingale, so its increments are uncorrelated and their variances add:

$$\operatorname{Var}Z_k=\sum_{j\le k}E\!\left[\mathbf 1_{n_j\ge1}\,Z_{j-1}^2\,\frac{h_j}{n_j(1-h_j)}\right].\tag{5}$$

No linearisation has entered (5). The variance of the continued estimator $R_kZ_k$ is $R_k^2\operatorname{Var}Z_k$.

To estimate it from one test, replace each expectation by its realised argument, $h_j$ by $d_j/n_j$, and $R_j$ by $\hat R_j$. The last replacement turns $Z_{j-1}=\hat R_{j-1}/R_{j-1}$ into 1. What remains is

$$\hat R_k^2\sum_{j\le k}\frac{d_j/n_j}{n_j(1-d_j/n_j)}
=\hat R_k^2\sum_{j\le k}\frac{d_j}{n_j(n_j-d_j)},$$

which is (2).

### The effect of withdrawals

The solution of (4) gives $n_j=\hat R_{j-1}A_j\le n\hat R_{j-1}$, with equality if no device was withdrawn before $t_j$. Since $d_j/(n_j-d_j)=(\hat R_{j-1}-\hat R_j)/\hat R_j$,

$$G_k=\sum_{j\le k}\frac{1}{n_j}\,\frac{\hat R_{j-1}-\hat R_j}{\hat R_j}
\ \ge\ \frac1n\sum_{j\le k}\left(\frac{1}{\hat R_j}-\frac{1}{\hat R_{j-1}}\right)
=\frac{1-\hat R_k}{n\hat R_k}.$$

Hence $\hat V_k\ge\hat R_k(1-\hat R_k)/n$, with equality if there is no withdrawal before $t_k$. This recovers the special case and shows that, at equal $n$ and $\hat R_k$, withdrawals cannot lower the estimated variance.

## What each route assumes

Both routes use premises 1 to 3. Premise 2 would be broken if devices were withdrawn because their leakage had drifted towards the limit and the drift foretold failure. The survivors would then no longer have the hazard $h_j$ of the whole population.

| Step | First route | Second route |
|---|---|---|
| Unknowns | hazards $h_j$ | masses $f_m$ |
| Why it is a maximum | separate factors, each with one maximum | concave $\ell$ and the Karush–Kuhn–Tucker conditions |
| Source of the variance | inverse observed information | conditional binomial variances |
| Intervals without failures | excluded from the information matrix | included, with a zero term in $G_k$ |
| Approximation | large-sample covariance and linearisation | replacement of expectations and true values by observed ones |

The first route needs a fixed number of readouts, true hazards strictly between 0 and 1, and numbers at risk that grow with $n$ so that each $n_j/n$ tends in probability to a positive constant. Under these conditions the theory also supplies an approximately normal distribution for $\hat R_k$, from which confidence limits follow.

The second route needs the conditional binomial law at each readout to reach (5), which holds for any $n$. For its last step, let the number of readouts and the hazards be fixed as $n$ grows. If each $n_j/n$ tends in probability to a positive constant $\nu_j$, then $\hat h_j\to h_j$ and $Z_{j-1}\to1$ in probability. Both $nG_k$ and $n$ times the sum of the conditional variances then tend in probability to $\sum_j h_j/[\nu_j(1-h_j)]$. If the variables $\mathbf 1_{n_j\ge1}\,n/n_j$ are also uniformly integrable, $n\operatorname{Var}Z_k$ from (5) tends to the same limit, because $Z_{j-1}\le\prod_{i<j}(1-h_i)^{-1}$ is bounded. This route by itself gives a variance and no distribution.

## A test with three readouts

Consider a model test of 240 power MOSFETs read at 168, 500 and 1000 h. After each of the first two readouts, 40 and 40 passing devices, drawn at random, are withdrawn. The counts are made up for this exercise.

| $t_j$ (h) | $n_j$ | $d_j$ | $s_j$ | $c_j$ | $\hat R_j$ | $\hat V_j^{1/2}$ |
|---|---|---|---|---|---|---|
| 168 | 240 | 3 | 237 | 40 | 0.9875 | 0.00717 |
| 500 | 197 | 4 | 193 | 40 | 0.9674 | 0.0122 |
| 1000 | 153 | 6 | 147 | 147 | 0.9295 | 0.0192 |

At the last readout $G_3=$ 4.25 × 10⁻⁴, and the standard error is $\hat R_3\sqrt{G_3}=$ 0.0192. The binomial expression $[\hat R_3(1-\hat R_3)/n]^{1/2}$ would give 0.0165, which is smaller, as the inequality requires.

Equation (4) shows how the withdrawn devices count. The 147 observed survivors are joined by 37.7 expected survivors from the first withdrawal and 38.4 from the second. The total, divided by 240, is again 0.9295.

Because each ratio $\hat R_3/\hat R_i$ in (4) lies between $\hat R_3$ and 1, the estimate is bracketed:

$$\frac{s_3}{n-c_1-c_2}\ \le\ \hat R_3\ \le\ \frac{s_3+c_1+c_2}{n}.$$

The lower bound, 0.9187, discards the withdrawn devices. The upper bound, 0.9458, counts all of them as survivors to 1000 h.

For confidence limits that stay between 0 and 1, apply the delta method to $W=\log(-\log\hat R_3)$. Since $dW/d\hat R_3=1/(\hat R_3\log\hat R_3)$, its standard error is $\sigma_W=\sqrt{G_3}/|\log\hat R_3|=$ 0.282. Treating $W$ as normal, and transforming $W\pm z\sigma_W$ back, gives the limits

$$\hat R_3^{\exp(z\sigma_W)}\quad\text{and}\quad\hat R_3^{\exp(-z\sigma_W)} .$$

For a two-sided level of 95 percent, $z=$ 1.96, and the limits for the reliability at 1000 h are 0.881 and 0.959.